# Why Platinum in NiSi Delays the Nucleation of NiSi2: a numerical check

```python
"""
Why Pt delays the nucleation of NiSi2 from NiSi + Si.
Result under test: if Pt fills a fraction x of the metal sites of NiSi and is
insoluble in NiSi2, the driving force per NiSi2 unit is
    D(x) = D0 + kT ln(1-x),
and the nucleation barrier is 4 A^3 / (27 D^2).
D0: driving force without Pt (eV); A: surface cost in A n^(2/3) (eV);
n: NiSi2 units in a nucleus; Q: activation energy of attachment (eV);
E: cost of PtSi + Si -> Pt unit dissolved in NiSi2 (eV); T: temperature (K).
All parameters are round model values in the rough regime of NiSi on Si.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

KB = const.k / const.e
D0, A, Q, E = 0.04, 0.28, 2.0, 0.3
T0 = 1000.0
KT0 = KB * T0
X = 0.05
SIZES = np.arange(1, 3001, dtype=float)


def force(x, T=T0, d0=D0):
    return d0 + KB * T * np.log(1 - x)


def barrier(d):
    return 4 * A**3 / (27 * d**2)


def critical_size(d):
    return (2 * A / (3 * d))**3


# --- Chemical potential of NiSi in a non-ideal solution, from extensive G
def mixing_energy(n_ni, n_pt, w):
    total = n_ni + n_pt
    ideal = n_ni * np.log(n_ni / total) + n_pt * np.log(n_pt / total)
    return KT0 * ideal + w * n_ni * n_pt / total


for w in (-0.1, 0.0, 0.1):
    h = 1e-5
    slope = (mixing_energy(1 - X + h, X, w)
             - mixing_energy(1 - X - h, X, w)) / (2 * h)
    assert abs(slope - (KT0 * np.log(1 - X) + w * X**2)) < 1e-8


# --- Exact chain with neighbour interaction w: first-order loss is kT x
def log_eigenvalue(log_z, w):
    z = np.exp(log_z)
    m = np.array([[1, np.sqrt(z)], [np.sqrt(z), z * np.exp(-w / KT0)]])
    return np.log(np.linalg.eigvalsh(m)[-1])


for w in (-0.1, 0.1):
    lz, h = np.log(1e-4), 1e-3
    x_chain = (log_eigenvalue(lz + h, w) - log_eigenvalue(lz - h, w)) / (2 * h)
    host_loss = KT0 * log_eigenvalue(lz, w)
    assert abs(host_loss / (KT0 * x_chain) - 1) < 2e-3


# --- Nucleus free to choose its Pt content y
def gain(y, x, cost):
    ni = D0 + KT0 * np.log((1 - x) / (1 - y))
    pt = -cost + KT0 * np.log(x / y)
    return (1 - y) * ni + y * pt


def best_gain(x, cost):
    r = minimize_scalar(lambda y: -gain(y, x, cost), bounds=(1e-12, 0.5),
                        method="bounded", options={"xatol": 1e-10})
    return -r.fun, r.x


def soluble_force(x, cost):
    return KT0 * np.log((1 - x) * np.exp(D0 / KT0) + x * np.exp(-cost / KT0))


for cost in (-D0, 0.1, E, 1.5):
    assert abs(best_gain(X, cost)[0] - soluble_force(X, cost)) < 1e-8
assert abs(best_gain(X, -D0)[0] - D0) < 1e-8
assert abs(best_gain(X, 1.5)[0] - force(X)) < 1e-6
partition = np.exp(-(D0 + E) / KT0)
small = 1e-3
measured_loss = D0 - best_gain(small, E)[0]
assert abs(measured_loss / (KT0 * (1 - partition) * small) - 1) < 2e-3


# --- Barrier by direct search, and by counting Pt-free patches
def formation_work(n, d):
    return -n * d + A * n**(2 / 3)


def searched_barrier(d):
    r = minimize_scalar(lambda n: -formation_work(n, d), bounds=(1, 2000),
                        method="bounded", options={"xatol": 1e-7})
    return -r.fun, r.x


for x in (0.0, 0.02, 0.05, 0.10):
    b, n = searched_barrier(force(x))
    assert abs(b - barrier(force(x))) < 1e-8
    assert abs(n / critical_size(force(x)) - 1) < 1e-4
    assert abs(b - n * force(x) / 2) < 1e-4
    if x > 0:
        rise = (b - searched_barrier(D0)[0]) / KT0
        unit = -np.log(1 - x)
        assert critical_size(D0) * unit < rise < n * unit


def patch_barrier(sites):
    """Barrier when rejected Pt stays within a region of given metal sites."""
    pt = round(X * sites)
    n = np.arange(1, 401, dtype=float)
    log_prob = (gammaln(sites - n + 1) - gammaln(sites - n - pt + 1)
                - gammaln(sites + 1) + gammaln(sites - pt + 1))
    work = formation_work(n, D0) - KT0 * log_prob
    top = int(np.argmax(work))
    assert 0 < top < len(n) - 1
    return work[top]


assert abs(patch_barrier(1_000_000) - barrier(force(X))) < 2e-3


# --- Steady nucleation rate from the sum over all cluster sizes
def log_rate(x, T):
    work = formation_work(SIZES, force(x, T)) / (KB * T)
    return -np.log(np.sum(np.exp(work) / SIZES**(2 / 3)))


def log_delay(x):
    return (barrier(force(x)) - barrier(D0)) / KT0


for x in (0.02, 0.05, 0.10):
    assert abs(log_rate(0, T0) - log_rate(x, T0) - log_delay(x)) < 0.1


# --- Temperature that restores the Pt-free nucleation rate
def matched_temperature(x, d0=D0, entropy=0.0, q=Q):
    b0 = barrier(D0)

    def mismatch(T):
        d = force(x, T, d0) + entropy * KB * (T - T0)
        return (b0 * (d0 / d)**2 + q) / (KB * T) - (b0 + q) / KT0
    return brentq(mismatch, T0, 1600.0)


T2, T5 = matched_temperature(0.02), matched_temperature(X)
rate_gap = (log_rate(X, T5) - Q / (KB * T5)) - (log_rate(0, T0) - Q / KT0)
# Tolerance covers the slowly varying prefactor, of order ln(T5/T0)/2.
assert abs(rate_gap) < 0.15

# --- Where the reaction stops: minimize total free energy of the film
x_stop = 1 - np.exp(-D0 / KT0)


def film_energy(f):
    return -f * D0 + mixing_energy(1 - f - X, X, 0.0)


found = minimize_scalar(film_energy, bounds=(0, 1 - X - 1e-9),
                        method="bounded", options={"xatol": 1e-10}).x
converted = 1 - X / x_stop
assert abs(found - converted) < 1e-5

# --- Control: same barrier, large driving force
D_BIG = 0.5
big_ratio = (D_BIG / force(X, T0, D_BIG))**2
big_delay = np.exp(barrier(D0) * (big_ratio - 1) / KT0)
assert big_delay < 0.05 * np.exp(log_delay(X))

# --- Geometry and sizes of neglected effects
A_DISIL, A_SI, MODULUS = 5.41, 5.43, 1.0
volume = A_DISIL**3 / 4
radius = (3 * critical_size(D0) * volume / (4 * np.pi))**(1 / 3)
gamma = A / ((36 * np.pi)**(1 / 3) * volume**(2 / 3))
gamma_si = gamma * const.e * 1e20
strain = MODULUS * (A_SI / A_DISIL - 1)**2 * volume
trapped = gain(X, X, E)
assert abs(trapped - ((1 - X) * D0 - X * E)) < 1e-12
assert trapped < force(X)
area_rise = (barrier(force(X)) / barrier(D0))**(1 / 3) - 1
kj = const.e * const.N_A / 1000

print(f"Model D0 = {D0:.3f} eV per NiSi2 = {D0*kj:.2f} kJ/mol")
print(f"Model A = {A:.2f} eV, Q = {Q:.1f} eV, E = {E:.1f} eV")
print(f"Reference T0 = {T0:.0f} K = {T0-273.15:.0f} C, kT0 = {KT0:.5f} eV")
print(f"Rough lattice constants NiSi2, Si = {A_DISIL}, {A_SI} angstrom")
print(f"Volume per NiSi2 unit = {volume:.1f} angstrom^3")
print(f"Sphere-equivalent surface energy = {gamma:.5f} eV/angstrom^2"
      f" = {gamma_si:.3f} J/m^2")
print(f"Sphere-equivalent critical radius, no Pt = {radius:.1f} angstrom"
      f" = {radius/10:.2f} nm")
for x in (0.0, 0.02, 0.05, 0.10):
    d = force(x)
    print(f"x={x:.2f}: loss {D0-d:.5f} eV, D {d:.5f} eV, "
          f"barrier {barrier(d):.3f} eV, n* {critical_size(d):.1f}, "
          f"delay factor {np.exp(log_delay(x)):.3g}")
print(f"x=0.05: relative loss of D = {100*(1-force(X)/D0):.1f} %")
print(f"x=0.05: barrier ratio = {barrier(force(X))/barrier(D0):.3f}")
print(f"x=0.05: rise of barrier/kT = {log_delay(X):.2f}")
print(f"x=0.05: lower, upper bounds of rise = "
      f"{-critical_size(D0)*np.log(1-X):.2f}, "
      f"{-critical_size(force(X))*np.log(1-X):.2f}")
print(f"x=0.05: ln delay from cluster sum = "
      f"{log_rate(0,T0)-log_rate(X,T0):.2f}")
print(f"x=0.05: chance that n*(0) sites are Pt-free = "
      f"{(1-X)**critical_size(D0):.2e}")
print(f"Equal-rate temperature, x=0.02: {T2:.0f} K, shift {T2-T0:.0f} K")
print(f"Equal-rate temperature, x=0.05: {T5:.0f} K = {T5-273.15:.0f} C,"
      f" shift {T5-T0:.0f} K")
print(f"Pt fraction where D=0 at T0 = {x_stop:.3f}")
print(f"Final converted fraction, x=0.05 = {converted:.3f}")
print(f"Control D={D_BIG} eV, same barrier: barrier ratio {big_ratio:.4f},"
      f" n* {2*barrier(D0)/D_BIG:.1f}, delay factor {big_delay:.2f}")
print("Sizes of neglected effects, x=0.05 (T0 unless stated):")
print(f"Partition coefficient K = {partition:.4f}, D with it = "
      f"{soluble_force(X,E):.5f} eV")
print(f"Pt fraction in best nucleus = {best_gain(X,E)[1]:.5f}")
print(f"Pt trapped in nucleus: D = {trapped:.4f} eV, "
      f"barrier = {barrier(trapped):.2f} eV")
for w in (-0.1, 0.1):
    dw = force(X) + w * X**2
    xs = brentq(lambda x: force(x) + w * x**2, 0.01, 0.8)
    print(f"Mixing W={w:+.1f} eV: D {dw:.5f} eV, barrier {barrier(dw):.3f}"
          f" eV, D=0 at x={xs:.3f}")
for sites in (1000, 10000):
    print(f"Pt kept within {sites} metal sites: barrier = "
          f"{patch_barrier(sites):.3f} eV")
print(f"Misfit strain energy (rough modulus {MODULUS:.0f} eV/angstrom^3) = "
      f"{strain:.5f} eV per NiSi2")
print(f"Rise of A with equal effect on barrier = {100*area_rise:.1f} %")
for d0 in (0.03, 0.06):
    ratio = (d0 / force(X, T0, d0))**2
    print(f"D0={d0:.2f} eV, same Pt-free barrier: delay factor "
          f"{np.exp(barrier(D0)*(ratio-1)/KT0):.3g}, equal-rate T "
          f"{matched_temperature(X,d0):.0f} K")
for s in (-0.05, 0.05):
    print(f"D0 slope {s:+.2f} k per unit: equal-rate T = "
          f"{matched_temperature(X,entropy=s):.0f} K")
for q in (1.0, 3.0):
    print(f"Q={q:.1f} eV: equal-rate T = {matched_temperature(X,q=q):.0f} K")
print("all good")
```

Printed output:

```
Model D0 = 0.040 eV per NiSi2 = 3.86 kJ/mol
Model A = 0.28 eV, Q = 2.0 eV, E = 0.3 eV
Reference T0 = 1000 K = 727 C, kT0 = 0.08617 eV
Rough lattice constants NiSi2, Si = 5.41, 5.43 angstrom
Volume per NiSi2 unit = 39.6 angstrom^3
Sphere-equivalent surface energy = 0.00498 eV/angstrom^2 = 0.080 J/m^2
Sphere-equivalent critical radius, no Pt = 9.9 angstrom = 0.99 nm
x=0.00: loss 0.00000 eV, D 0.04000 eV, barrier 2.033 eV, n* 101.6, delay factor 1
x=0.02: loss 0.00174 eV, D 0.03826 eV, barrier 2.222 eV, n* 116.1, delay factor 8.98
x=0.05: loss 0.00442 eV, D 0.03558 eV, barrier 2.569 eV, n* 144.4, delay factor 505
x=0.10: loss 0.00908 eV, D 0.03092 eV, barrier 3.402 eV, n* 220.0, delay factor 7.93e+06
x=0.05: relative loss of D = 11.1 %
x=0.05: barrier ratio = 1.264
x=0.05: rise of barrier/kT = 6.22
x=0.05: lower, upper bounds of rise = 5.21, 7.41
x=0.05: ln delay from cluster sum = 6.22
x=0.05: chance that n*(0) sites are Pt-free = 5.45e-03
Equal-rate temperature, x=0.02: 1049 K, shift 49 K
Equal-rate temperature, x=0.05: 1159 K = 886 C, shift 159 K
Pt fraction where D=0 at T0 = 0.371
Final converted fraction, x=0.05 = 0.865
Control D=0.5 eV, same barrier: barrier ratio 1.0179, n* 8.1, delay factor 1.53
Sizes of neglected effects, x=0.05 (T0 unless stated):
Partition coefficient K = 0.0193, D with it = 0.03567 eV
Pt fraction in best nucleus = 0.00102
Pt trapped in nucleus: D = 0.0230 eV, barrier = 6.15 eV
Mixing W=-0.1 eV: D 0.03533 eV, barrier 2.605 eV, D=0 at x=0.301
Mixing W=+0.1 eV: D 0.03583 eV, barrier 2.533 eV, D=0 at x=0.567
Pt kept within 1000 metal sites: barrier = 2.625 eV
Pt kept within 10000 metal sites: barrier = 2.574 eV
Misfit strain energy (rough modulus 1 eV/angstrom^3) = 0.00054 eV per NiSi2
Rise of A with equal effect on barrier = 8.1 %
D0=0.03 eV, same Pt-free barrier: delay factor 7.02e+03, equal-rate T 1254 K
D0=0.06 eV, same Pt-free barrier: delay factor 49.4, equal-rate T 1092 K
D0 slope -0.05 k per unit: equal-rate T = 1201 K
D0 slope +0.05 k per unit: equal-rate T = 1134 K
Q=1.0 eV: equal-rate T = 1227 K
Q=3.0 eV: equal-rate T = 1122 K
all good
```
